# Lepton Vertex Form Factors and the Anomalous Magnetic Moment: test program

```python
"""One-loop QED vertex: F2(0) = alpha/(2 pi).
Tests: Dirac algebra with explicit matrices (Gordon, Breit frame, numerator,
gauge term, soft limit), Feynman-parameter and loop integrals by quadrature, and
a direct numerical integration of the diagram over the Euclidean photon momentum
(no Feynman parameters) against the derived formulas. hbar = c = 1."""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as C
from scipy.integrate import quad, dblquad
from numpy.polynomial.legendre import leggauss

rng = np.random.default_rng(1)
s2 = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
      np.array([[1, 0], [0, -1]], complex)]
I2, Z2, I4 = np.eye(2), np.zeros((2, 2)), np.eye(4)
g = [np.block([[I2, Z2], [Z2, -I2]]).astype(complex)]
g += [np.block([[Z2, s], [-s, Z2]]) for s in s2]
eta = np.array([1., -1., -1., -1.])
gl = [eta[a] * g[a] for a in range(4)]
dot = lambda a, b: np.sum(eta * a * b)
slash = lambda a: sum(a[i] * gl[i] for i in range(4))
onshell = lambda v, m: np.array([np.sqrt(m * m + v @ v), *v])
contract = lambda M: sum(g[n] @ M @ gl[n] for n in range(4))
isq = lambda mu, q: -0.5 * (g[mu] @ slash(q) - slash(q) @ g[mu])  # i sigma^{mu nu} q_nu

def spinor(p, m):
    """4x2 matrix of positive-energy spinors, ubar u = 2m."""
    sigp = sum(p[i + 1] * s2[i] for i in range(3))
    return np.sqrt(p[0] + m) * np.vstack([I2, sigp / (p[0] + m)])

# ---- algebra at random kinematics
for _ in range(5):
    m = rng.uniform(0.5, 2)
    p, pp = onshell(rng.normal(size=3), m), onshell(rng.normal(size=3), m)
    q = pp - p
    u, ub = spinor(p, m), spinor(pp, m).conj().T @ g[0]
    x, y, z = rng.dirichlet([1, 1, 1])
    k0, t, mu2 = z * p - y * q, rng.normal(size=4), 0.3
    k = p + t
    l = k - k0
    den = x*(dot(k, k)-m*m) + y*(dot(k+q, k+q)-m*m) + z*(dot(t, t)-mu2)
    assert np.isclose(den, dot(l, l) - ((1-z)**2*m*m - x*y*dot(q, q) + z*mu2))
    for mu in range(4):
        G = ub @ g[mu] @ u
        assert np.allclose(G, ub @ ((p+pp)[mu]*I4 + isq(mu, q)) @ u / (2*m))
        N = contract((slash(k0+q) + m*I4) @ g[mu] @ (slash(k0) + m*I4))
        R = -2*(g[mu]*((1-x)*(1-y)*dot(q, q) + (1-4*z+z*z)*m*m)
                + isq(mu, q)*m*z*(1-z) + q[mu]*m*(z-2)*(x-y)*I4)
        assert np.allclose(ub @ N @ u, ub @ R @ u)
        assert np.allclose(contract(contract(g[mu])) / 4, g[mu])      # l^2 term
        soft = contract((slash(pp) + m*I4) @ g[mu] @ (slash(p) + m*I4))
        assert np.allclose(ub @ soft @ u, 4*dot(p, pp)*G)
        gauge = slash(t) @ (slash(k+q)+m*I4) @ g[mu] @ (slash(k)+m*I4) @ slash(t)
        assert np.allclose(ub @ gauge @ u, (dot(k, k)-m*m)*(dot(k+q, k+q)-m*m)*G)

# ---- Breit-frame form factors, q along z
m, Q, F1, F2 = 1.3, 0.7, 0.9, 0.4
p, pp = onshell(np.array([0, 0, -Q/2]), m), onshell(np.array([0, 0, Q/2]), m)
V = [spinor(pp, m).conj().T @ g[0] @ (F1*g[a] + F2*isq(a, pp-p)/(2*m)) @ spinor(p, m)
     for a in range(4)]
assert np.allclose(V[0], 2*m*(F1 - Q*Q*F2/(4*m*m))*I2)
assert np.allclose(V[1], 1j*Q*s2[1]*(F1+F2)) and np.allclose(V[2], -1j*Q*s2[0]*(F1+F2))

# ---- Feynman trick, loop integral, parameter integral
A, B, D = 1.2, 2.5, 0.7
fp = dblquad(lambda y, x: 2/(x*A + y*B + (1-x-y)*D)**3, 0, 1, 0, lambda x: 1-x)[0]
assert abs(fp*A*B*D - 1) < 1e-7
loop = quad(lambda l: 2*np.pi**2*l**3/(l*l + D)**3, 0, np.inf)[0]/(2*np.pi)**4
assert abs(loop*32*np.pi**2*D - 1) < 1e-7
X, Zs, M = sp.symbols('x z m', positive=True)
assert sp.integrate(sp.simplify(sp.integrate(
    2*M**2*Zs*(1-Zs)/((1-Zs)**2*M**2), (X, 0, 1-Zs))), (Zs, 0, 1)) == 1

mp.mp.dps = 30
cuts = [0] + [mp.mpf(10)**-j for j in range(8, 0, -1)] \
       + [1 - mp.mpf(10)**-j for j in range(1, 9)] + [1]
def ratio(r):
    """F2(0) with photon mass r*m, in units of alpha/(2 pi) (step 9, w = 1-z)."""
    return float(mp.quad(lambda w: 2*(1-w)*w*w/(w*w + (1-w)*mp.mpf(r)**2), cuts))
assert abs((1 - ratio(1e-5))/(np.pi*1e-5) - 1) < 1e-3   # next term ~ r ln r
assert abs(ratio(1e3)*1.5e6 - 1) < 1e-3                 # next term ~ ln r / r^2

# ---- direct integration: t^0 = i t x, contour x = s + i h (1 - s^2)
h = 0.5
a, wa = leggauss(64)
phi, wphi = (a + 1)*np.pi/2, wa*np.pi/2
s = -np.cos(phi)
xc = s + 1j*h*(1 - s*s)
sq = np.sin(phi)*np.sqrt(1 + h*h*(1 - s*s) - 2j*h*s)     # sqrt(1 - x^2)
wx = (2/np.pi)*sq*(1 - 2j*h*s)*np.sin(phi)*wphi
cb, wb = leggauss(20)
psi = np.arange(4)*np.pi/2 + 0.1      # exact: numerator is quadratic in t
i1, i2, i3 = [v.ravel() for v in np.meshgrid(range(64), range(20), range(4), indexing='ij')]
sb = np.sqrt(1 - cb[i2]**2)
n4 = np.array([1j*xc[i1], sq[i1]*sb*np.cos(psi[i3]), sq[i1]*sb*np.sin(psi[i3]),
               sq[i1]*cb[i2]])
W = wx[i1]*wb[i2]/8
assert abs(W.sum() - 1) < 1e-12

def shell(ts, Q, m):
    """dF2/dt and dG_E/dt in units alpha/(2 pi), massless photon."""
    p, pp = onshell(np.array([0, 0, -Q/2]), m), onshell(np.array([0, 0, Q/2]), m)
    xi = np.array([1, 1j])/np.sqrt(2)                    # sigma_y = +1
    u, ub = spinor(p, m) @ xi, (spinor(pp, m) @ xi).conj() @ g[0]
    L, R = slash(pp) + m*I4, slash(p) + m*I4
    sw = lambda Mx: ub @ contract(Mx) @ u
    pn, ppn = (eta*p) @ n4, (eta*pp) @ n4
    out = []
    for mu in (0, 1):
        c0 = sw(L @ g[mu] @ R)
        c1 = np.array([sw(gl[b] @ g[mu] @ R + L @ g[mu] @ gl[b]) for b in range(4)]) @ n4
        Cm = np.array([[sw(gl[b] @ g[mu] @ gl[c]) for c in range(4)] for b in range(4)])
        c2 = np.einsum('an,ab,bn->n', n4, Cm, n4)
        out.append(np.array([t**3*np.sum(W*(c0 + t*c1 + t*t*c2) /
                   ((2*t*pn - t*t)*(2*t*ppn - t*t)*(-t*t))) for t in ts]))
    GE, GM = out[0]/(2*m), out[1]/(1j*Q)
    f = (GM - GE)/(1 + Q*Q/(4*m*m))
    assert np.max(np.abs(f.imag)) < 1e-7
    return f.real, GE.real

def f_zero(ts, m):   # Richardson step to Q = 0, remainder of order (0.01)^4
    return (4*shell(ts, 0.01*m, m)[0] - shell(ts, 0.02*m, m)[0])/3

def f_formula(t):    # step 13, m = 1
    w = 2/(1 + np.sqrt(1 + 4/t**2))
    return 4*t*(1 - w)**3/(w*(2 - w))

b, wbb = leggauss(80)
uu = (b + 1)/2
ts, wt = uu/(1 - uu), wbb/2/(1 - uu)**2
print("Form factors below in units of alpha/(2 pi), dimensionless")
for m in (0.5, 3.0, 1.0):
    f0 = f_zero(ts, m)
    print(f"direct F2(0), m = {m} (arb. unit): {wt @ f0:.8f}")
    assert abs(wt @ f0 - 1) < 1e-7
assert np.max(np.abs(f0 - f_formula(ts))) < 1e-7
for r in (0.5, 1.0, 3.0):
    d = wt @ (f0*ts**2/(ts**2 + r*r))
    print(f"mu/m = {r}: direct {d:.8f}, parameter integral {ratio(r):.8f}")
    assert abs(d - ratio(r)) < 1e-7
Q = 0.5
th = 2*np.arcsinh(Q/2)
d = wt @ shell(ts, Q, 1.0)[0]
par = quad(lambda v: 1/(1 + v*(1 - v)*Q*Q), 0, 1)[0]
print(f"Q/m = {Q}: theta = {th:.6f}, direct {d:.8f}, theta/sinh {th/np.sinh(th):.8f}")
assert abs(d - th/np.sinh(th)) < 1e-8 and abs(par - th/np.sinh(th)) < 1e-10
tt = np.array([1e-3, 0.1, 1.0, 10.0])
ft = f_zero(tt, 1.0)
assert np.allclose(ft, f_formula(tt), rtol=1e-4, atol=0)
for t, f in zip(tt, ft):
    print(f"t/m = {t:g}: m f(t) = {f:.6e}")
print(f"t/m = 10: t^5 f / m^4 = {ft[3]*1e5:.4f} (limit 4)")
te = np.array([1e-5, 1e3])
slope = te*shell(te, 1e-3, 1.0)[1]
print(f"dG_E/dln t: {slope[0]:.4f} at t/m = 1e-5, {slope[1]:.4f} at t/m = 1e3")
assert abs(slope[0] + 2) < 1e-3 and abs(slope[1] - 1) < 1e-3
wmed = 1 - 1/np.sqrt(2)
tmed = wmed/np.sqrt(1 - wmed)
assert abs(tmed/2*(wbb @ f_zero(tmed*uu, 1.0)) - 0.5) < 1e-7

# ---- worked example
al = C.fine_structure
aS, Bf = al/(2*np.pi), 1.0
print(f"alpha = {al:.10e}, 1/alpha = {1/al:.6f}")
print(f"a = alpha/(2 pi) = {aS:.8e}; g = 2(1+a) = {2*(1 + aS):.9f}")
print(f"median w = {wmed:.6f}, median t/m = {tmed:.6f}; chosen B = {Bf} T")
for name in ("electron", "muon"):
    mev = C.value(name + " mass energy equivalent in MeV")
    fc = C.e*Bf/(2*np.pi*C.value(name + " mass"))
    print(f"{name}: mc^2 = {mev:.6f} MeV, median t = {tmed*mev:.5f} MeV")
    print(f"{name}: f_cyclotron = {fc:.6e} Hz, f_spin = {(1 + aS)*fc:.6e} Hz, "
          f"difference = {aS*fc:.6e} Hz")
print(f"muon/electron mass ratio = {C.value('muon-electron mass ratio'):.4f}")
print(f"mu/m = 0.01: F2(0)/(alpha/2pi) = {ratio(0.01):.6f}, 1 - pi r = {1 - 0.01*np.pi:.6f}")
print(f"mu/m = 1e-5: (1 - ratio)/(pi r) = {(1 - ratio(1e-5))/(np.pi*1e-5):.6f}")
print(f"Lambda/m = 1000: PV part = {-ratio(1e3):.6e}, -2m^2/(3 Lambda^2) = {-2/3e6:.6e}")
ae = C.value("electron mag. mom. anomaly")
print(f"(alpha/pi)^2 = {(al/np.pi)**2:.4e}")
print(f"tabulated electron anomaly, rough = {ae:.1e}; relative gap = {ae/aS - 1:.1e}")
print(f"gap in units of (alpha/pi)^2, rough = {(ae - aS)/(al/np.pi)**2:.2f}")
assert abs(ae - aS) < (al/np.pi)**2
print("ALL CHECKS PASSED")
```

Running it gives:

```
Form factors below in units of alpha/(2 pi), dimensionless
direct F2(0), m = 0.5 (arb. unit): 1.00000000
direct F2(0), m = 3.0 (arb. unit): 1.00000000
direct F2(0), m = 1.0 (arb. unit): 1.00000000
mu/m = 0.5: direct 0.38328956, parameter integral 0.38328956
mu/m = 1.0: direct 0.20919958, parameter integral 0.20919958
mu/m = 3.0: direct 0.04982702, parameter integral 0.04982702
Q/m = 0.5: theta = 0.494933, direct 0.96031093, theta/sinh 0.96031093
t/m = 0.001: m f(t) = 1.996004e+00
t/m = 0.1: m f(t) = 1.635555e+00
t/m = 1: m f(t) = 2.609903e-01
t/m = 10: m f(t) = 3.770739e-05
t/m = 10: t^5 f / m^4 = 3.7707 (limit 4)
dG_E/dln t: -2.0000 at t/m = 1e-5, 1.0000 at t/m = 1e3
alpha = 7.2973525643e-03, 1/alpha = 137.035999
a = alpha/(2 pi) = 1.16140973e-03; g = 2(1+a) = 2.002322819
median w = 0.292893, median t/m = 0.348311; chosen B = 1.0 T
electron: mc^2 = 0.510999 MeV, median t = 0.17799 MeV
electron: f_cyclotron = 2.799249e+10 Hz, f_spin = 2.802500e+10 Hz, difference = 3.251075e+07 Hz
muon: mc^2 = 105.658376 MeV, median t = 36.80194 MeV
muon: f_cyclotron = 1.353810e+08 Hz, f_spin = 1.355382e+08 Hz, difference = 1.572328e+05 Hz
muon/electron mass ratio = 206.7683
mu/m = 0.01: F2(0)/(alpha/2pi) = 0.970332, 1 - pi r = 0.968584
mu/m = 1e-5: (1 - ratio)/(pi r) = 0.999857
Lambda/m = 1000: PV part = -6.666432e-07, -2m^2/(3 Lambda^2) = -6.666667e-07
(alpha/pi)^2 = 5.3955e-06
tabulated electron anomaly, rough = 1.2e-03; relative gap = -1.5e-03
gap in units of (alpha/pi)^2, rough = -0.33
ALL CHECKS PASSED
```
